# Metal-Side Electron-Phonon Resistance at an Insulating Contact: a numerical check

```python
"""
Result under test: extra metal-side thermal resistance at an insulator/metal
contact when only phonons carry heat through the contact,
    R = (ke/(ke+kp))**1.5 / sqrt(G*kp)  ->  1/sqrt(G*kp)  for ke >> kp.
ke, kp : electron and lattice thermal conductivity of the metal, W/mK
G      : electron-phonon coupling, in units of 1e18 W/m3K
l      : coupling length, nm;  d : metal thickness, nm
he, hp : contact conductance of electrons and of phonons, GW/m2K
With lengths in nm, resistances come out in m2K/GW and fluxes in GW/m2.
The independent road is a finite-volume solution of the two heat equations
between two reservoirs: total resistance minus the bulk resistance d/(ke+kp).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import bmat, diags, identity
from scipy.sparse.linalg import spsolve

INF = np.inf


def coupling_length(ke, kp, G):
    return np.sqrt(ke * kp / (G * (ke + kp)))


def metal_resistance(ke, kp, G):
    return (ke / (ke + kp)) ** 1.5 / np.sqrt(G * kp)


def edge_conductance(h, k, dx):
    return 0.0 if h == 0 else 1.0 / (1.0 / h + dx / (2 * k))


def solve_metal(ke, kp, G, d, left, right, n=4000):
    """Reservoirs at 1 K (left) and 0 K (right); left, right = (he, hp)."""
    dx = d / n
    blocks, sources = [], []
    for k, h_left, h_right in zip((ke, kp), left, right):
        g_left = edge_conductance(h_left, k, dx)
        g_right = edge_conductance(h_right, k, dx)
        main = np.full(n, 2 * k / dx)
        main[0] = k / dx + g_left
        main[-1] = k / dx + g_right
        off = np.full(n - 1, -k / dx)
        blocks.append(diags([off, main, off], [-1, 0, 1]))
        sources.append(g_left)
    exchange = G * dx * identity(n)
    matrix = bmat([[blocks[0] + exchange, -exchange],
                   [-exchange, blocks[1] + exchange]], format="csc")
    rhs = np.zeros(2 * n)
    rhs[0], rhs[n] = sources
    temp = spsolve(matrix, rhs)
    Te, Tp = temp[:n], temp[n:]
    flux = sources[0] * (1 - Te[0]) + sources[1] * (1 - Tp[0])
    return flux, Te, Tp, dx


def numerical_resistance(ke, kp, G):
    d = 14 * coupling_length(ke, kp, G)
    flux = solve_metal(ke, kp, G, d, (0, INF), (INF, INF))[0]
    return 1 / flux - d / (ke + kp)


def two_channel_resistance(ke, kp, G, he, hp):
    a, b = ke / (ke + kp), kp / (ke + kp)
    r = metal_resistance(ke, kp, G) / a**2
    share = (1 / he + b * r) / (1 / he + 1 / hp + r)
    return share / hp + a * r * (share - b)


def kinetic_phonons(kp, G, Cv, order=32):
    """Grey phonons in a half-space, electrons held at 0 K, bath at 1 K.
    Cv = heat capacity times speed, GW/m2K. Returns total resistance,
    slowest decay length, mean free path and scattering albedo."""
    mfp = 3 * kp / Cv
    albedo = 1 - G * mfp / Cv
    x, w = np.polynomial.legendre.leggauss(order)
    x, w = (x + 1) / 2, w / 2
    mu, weight = np.concatenate([x, -x]), np.concatenate([w, w])
    collision = np.eye(2 * order) - albedo * weight[None, :] / 2
    rates, modes = np.linalg.eig(collision / (mu[:, None] * mfp))
    rates, modes = rates.real, modes.real
    decaying = rates > 0
    assert decaying.sum() == order
    amp = np.linalg.solve(modes[:order, decaying], np.ones(order))
    u = modes[:, decaying] @ amp
    flux = Cv / 2 * np.sum(weight * mu * u)
    return 1 / flux, 1 / rates[decaying].min(), mfp, albedo


# ---------- example: given data and rough round parameters ----------
G, kp, ke = 0.5, 5.0, 65.0
k_total = ke + kp
q = 5.0                        # heat flux, GW/m2
hp, he = 0.2, 0.02             # contact conductances, GW/m2K
k_oxide, d_oxide = 1.4, 50.0   # W/mK, nm
T_ref, T_hot = 300.0, 600.0    # K
d_film = 5.0                   # nm
Cp, v_sound = 2.8e6, 3000.0    # J/m3K, m/s
gamma_e, v_fermi = 750.0, 3e5  # J/m3K2, m/s
seebeck = 5e-6                 # V/K
j_current = 10.0               # MA/cm2, along the electrode
pulse = 10.0                   # ns

R = metal_resistance(ke, kp, G)
R_limit = 1 / np.sqrt(G * kp)
l = coupling_length(ke, kp, G)

# ---------- general formula, including comparable conductivities ----------
for case in [(ke, kp, G), (5.0, 5.0, 0.5), (2.0, 8.0, 0.1), (300.0, 20.0, 0.03)]:
    assert abs(numerical_resistance(*case) / metal_resistance(*case) - 1) < 1e-4
R_numeric = numerical_resistance(ke, kp, G)

# ---------- electron-dominated limit and its first correction ----------
R_dominated = numerical_resistance(1e4 * kp, kp, G)
assert abs(R_dominated / R_limit - 1) < 5e-4
slope = (1 - numerical_resistance(200 * kp, kp, G) / R_limit) * 200
assert abs(slope - 1.5) < 0.02     # next order of the series is about 0.01

# ---------- profile: decay length, contact difference, heat handed over ----
flux, Te, Tp, dx = solve_metal(ke, kp, G, 14 * l, (0, INF), (INF, INF))
gap = Tp - Te
l_numeric = 800 * dx / np.log(gap[200] / gap[1000])
assert abs(l_numeric / l - 1) < 1e-4
gap_per_flux = (1 - Te[0]) / flux
assert abs(gap_per_flux / (l / kp) - 1) < 1e-4
handed_over = G * dx * gap.sum() / flux
assert abs(handed_over - ke / k_total) < 1e-4

# ---------- thin film with electrons blocked at both faces ----------
film_flux = solve_metal(ke, kp, G, d_film, (0, INF), (0, INF))[0]
R_face_numeric = (1 / film_flux - d_film / k_total) / 2
R_face = R * np.tanh(d_film / (2 * l))
assert abs(R_face_numeric / R_face - 1) < 1e-4

# ---------- electrons also exchanging heat with the insulator ----------
for he_test in (he, 0.5):
    f = solve_metal(ke, kp, G, 14 * l, (he_test, hp), (INF, INF))[0]
    from_solver = 1 / f - 14 * l / k_total
    formula = two_channel_resistance(ke, kp, G, he_test, hp)
    assert abs(from_solver / formula - 1) < 1e-4
R_contact_phonon = 1 / hp + R
R_contact_both = two_channel_resistance(ke, kp, G, he, hp)

# ---------- nonlocal phonon transport ----------
Cv = Cp * v_sound / 1e9
R_kinetic, l_kinetic, mfp_p, albedo = kinetic_phonons(kp, G, Cv)
nu = brentq(lambda s: albedo * s * np.arctanh(1 / s) - 1, 1 + 1e-10, 1e3)
assert abs(l_kinetic / (nu * mfp_p) - 1) < 1e-6
R_diffusive = R_limit + 2 / Cv
weak = 1e-4 * G                    # weak coupling: diffusion must be recovered
R_kin_weak = kinetic_phonons(kp, weak, Cv)[0]
assert abs(R_kin_weak / (1 / np.sqrt(weak * kp) + 2 / Cv) - 1) < 1e-3

# ---------- sizes of the other neglected effects ----------
lorenz = np.pi**2 / 3 * (const.k / const.e) ** 2
resistivity = lorenz * T_ref / ke                       # ohm m
joule_flux = (j_current * 1e10) ** 2 * resistivity * l * 1e-9
joule_ratio = joule_flux / (q * 1e9)
thermoelectric = seebeck**2 / lorenz
mfp_e = 3 * ke / (gamma_e * T_ref * v_fermi) * 1e9      # nm
lattice_time = Cp / (G * 1e18) * 1e12                   # ps
R_hot = metal_resistance(ke, kp * T_ref / T_hot, G)
R_double_G = metal_resistance(ke, kp, 2 * G)
R_half_ke = metal_resistance(ke / 2, kp, G)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"coupling G: {G * 1e18:.1e} W/m3K")
show("lattice conductivity", kp, "W/mK", 1)
show("electron conductivity", ke, "W/mK", 1)
show("limit 1/sqrt(G kp)", R_limit, "m2K/GW", 4)
print(f"same limit in SI: {R_limit * 1e-9:.3e} m2K/W")
show("limit as conductance", 1 / R_limit, "GW/m2K")
show("solver, ke = 10000 kp", R_dominated, "m2K/GW", 4)
show("first-correction coefficient, solver", slope)
show("conduction factor (ke/k)^1.5", (ke / k_total) ** 1.5, "", 4)
show("R with finite ke", R, "m2K/GW", 4)
show("R from solver", R_numeric, "m2K/GW", 4)
show("coupling length l", l, "nm")
show("coupling length from solver", l_numeric, "nm")
show("share handed to electrons, solver", handed_over, "", 4)
show("heat flux", q, "GW/m2", 1)
show("lattice-electron difference at contact", q * l / kp, "K", 2)
show("extra temperature drop q R", q * R, "K", 2)
show("phonon contact conductance hp", hp, "GW/m2K", 2)
show("phonon contact drop q/hp", q / hp, "K", 1)
show("oxide conductivity", k_oxide, "W/mK", 1)
show("oxide thickness", d_oxide, "nm", 1)
show("oxide drop", q * d_oxide / k_oxide, "K", 1)
show("metal thickness equal to R", R * k_total, "nm", 1)
show("oxide thickness equal to R", R * k_oxide, "nm", 2)
show("thin film thickness", d_film, "nm", 1)
show("R per face of thin film", R_face, "m2K/GW")
show("electron contact conductance he", he, "GW/m2K", 2)
show("contact total, phonons only", R_contact_phonon, "m2K/GW")
show("contact total, with he", R_contact_both, "m2K/GW")
show("hot temperature", T_hot, "K", 0)
show("R at hot temperature, kp ~ 1/T", R_hot, "m2K/GW")
show("R if G is doubled", R_double_G, "m2K/GW")
show("R if ke is halved", R_half_ke, "m2K/GW")
print(f"lattice heat capacity: {Cp:.1e} J/m3K")
show("phonon speed", v_sound, "m/s", 0)
show("phonon mean free path", mfp_p, "nm", 2)
show("scattering albedo c", albedo, "", 4)
show("decay length, diffusion, Te fixed", np.sqrt(kp / G), "nm")
show("decay length, kinetic, Te fixed", l_kinetic, "nm")
show("kinetic contact term 2/(C v)", 2 / Cv, "m2K/GW")
show("diffusion total, Te fixed", R_diffusive, "m2K/GW")
show("kinetic total, Te fixed", R_kinetic, "m2K/GW")
show("kinetic/diffusion total", R_kinetic / R_diffusive, "", 4)
show("electron heat coefficient", gamma_e, "J/m3K2", 0)
print(f"Fermi speed: {v_fermi:.1e} m/s")
show("electron mean free path", mfp_e, "nm", 2)
show("resistivity at 300 K", resistivity * 1e8, "uohm cm", 1)
show("current density along electrode", j_current, "MA/cm2", 1)
print(f"Joule heat within l / heat flux: {joule_ratio:.1e}")
show("Seebeck coefficient", seebeck * 1e6, "uV/K", 1)
print(f"thermoelectric correction S^2/L: {thermoelectric:.1e}")
show("lattice relaxation time Cp/G", lattice_time, "ps", 2)
show("heating pulse", pulse, "ns", 1)
print("no test failed")
```

Output:

```
coupling G: 5.0e+17 W/m3K
lattice conductivity: 5.0 W/mK
electron conductivity: 65.0 W/mK
limit 1/sqrt(G kp): 0.6325 m2K/GW
same limit in SI: 6.325e-10 m2K/W
limit as conductance: 1.581 GW/m2K
solver, ke = 10000 kp: 0.6324 m2K/GW
first-correction coefficient, solver: 1.490
conduction factor (ke/k)^1.5: 0.8948
R with finite ke: 0.5659 m2K/GW
R from solver: 0.5659 m2K/GW
coupling length l: 3.047 nm
coupling length from solver: 3.047 nm
share handed to electrons, solver: 0.9286
heat flux: 5.0 GW/m2
lattice-electron difference at contact: 3.05 K
extra temperature drop q R: 2.83 K
phonon contact conductance hp: 0.20 GW/m2K
phonon contact drop q/hp: 25.0 K
oxide conductivity: 1.4 W/mK
oxide thickness: 50.0 nm
oxide drop: 178.6 K
metal thickness equal to R: 39.6 nm
oxide thickness equal to R: 0.79 nm
thin film thickness: 5.0 nm
R per face of thin film: 0.382 m2K/GW
electron contact conductance he: 0.02 GW/m2K
contact total, phonons only: 5.566 m2K/GW
contact total, with he: 5.001 m2K/GW
hot temperature: 600 K
R at hot temperature, kp ~ 1/T: 0.845 m2K/GW
R if G is doubled: 0.400 m2K/GW
R if ke is halved: 0.510 m2K/GW
lattice heat capacity: 2.8e+06 J/m3K
phonon speed: 3000 m/s
phonon mean free path: 1.79 nm
scattering albedo c: 0.8937
decay length, diffusion, Te fixed: 3.162 nm
decay length, kinetic, Te fixed: 3.305 nm
kinetic contact term 2/(C v): 0.238 m2K/GW
diffusion total, Te fixed: 0.871 m2K/GW
kinetic total, Te fixed: 0.893 m2K/GW
kinetic/diffusion total: 1.0256
electron heat coefficient: 750 J/m3K2
Fermi speed: 3.0e+05 m/s
electron mean free path: 2.89 nm
resistivity at 300 K: 11.3 uohm cm
current density along electrode: 10.0 MA/cm2
Joule heat within l / heat flux: 6.9e-04
Seebeck coefficient: 5.0 uV/K
thermoelectric correction S^2/L: 1.0e-03
lattice relaxation time Cp/G: 5.60 ps
heating pulse: 10.0 ns
no test failed
```
